# Image Shifts of Molecular Levels from Static COHSEX: verification in Python

```python
"""
Result under test: a metal changes the static screened interaction of a weakly
coupled molecule by dW(r,r'). Static COHSEX then shifts occupied levels by
-dW0/2 and empty levels by +dW0/2 when dW = dW0 is constant on the molecule;
for an ideal plane at distance h, dW0 = -1/(2h) (Hartree atomic units).
Finite molecules depart from this at relative order (size/2h)^2.
Symbols: K[m] = interaction of the pair density phi_n*phi_m with its own image
(twice its image energy), u = height measured from the molecular plane, s^2 = x^2+y^2, Omega = metal mode energy.
Example: flat ethylene, PBE orbitals in def2-TZVP, ideal image plane. Diffuse
functions make the LUMO shift at 0.5 nm about 0.01 eV larger in size.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from pyscf import gto, dft
from pyscf.scf import hf

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9      # nm

# ---------- molecule, flat in the plane z = 0, centred at the origin ----------
CC, CH, HCH = 0.133, 0.109, 117.0                         # nm, nm, degrees
half = np.radians(HCH / 2)
xh, yh = CC / 2 + CH * np.cos(half), CH * np.sin(half)
atoms = [("C", (sx * CC / 2 / BOHR, 0.0, 0.0)) for sx in (1, -1)]
atoms += [("H", (sx * xh / BOHR, sy * yh / BOHR, 0.0))
          for sx in (1, -1) for sy in (1, -1)]


def make_molecule(atom_list, basis):
    return gto.M(atom=atom_list, unit="Bohr", basis=basis, verbose=0)


class Orbitals:
    """PBE orbitals and their values on a quadrature grid."""

    def __init__(self, basis):
        self.mol = make_molecule(atoms, basis)
        mf = dft.RKS(self.mol)
        mf.xc = "PBE"
        mf.grids.level = 1
        mf.conv_tol = 1e-9
        mf.kernel()
        assert mf.converged
        self.coeff, self.energy = mf.mo_coeff, mf.mo_energy
        self.nocc = self.mol.nelectron // 2
        grid = dft.gen_grid.Grids(self.mol)
        grid.level = 2
        grid.build()
        # the vacuum side only: orbital tails beyond 8.5 bohr are dropped
        keep = np.abs(grid.coords[:, 2]) < 8.5
        self.xyz, self.weight = grid.coords[keep], grid.weights[keep]
        self.phi = self.mol.eval_gto("GTOval_sph", self.xyz) @ self.coeff
        norm = self.weight @ self.phi**2
        for n in (self.nocc - 1, self.nocc):
            assert abs(norm[n] - 1) < 1e-3
        self.phi = self.phi / np.sqrt(norm)


def pair_amplitudes(orb, functions, n, h, nk=16, nangle=8):
    """Plane-wave amplitudes of functions*phi_n and their quadrature weights."""
    nodes, wk = np.polynomial.laguerre.laggauss(nk)
    theta = np.pi * np.arange(nangle) / nangle
    x, y, u = orb.xyz.T
    along = np.outer(x, np.cos(theta)) + np.outer(y, np.sin(theta))
    source = (orb.weight * orb.phi[:, n])[:, None]
    amps, weights = [], []
    for node, w in zip(nodes, wk):
        k = node / (2 * h)
        damped = source * np.exp(-k * u)[:, None]
        re = functions.T @ (damped * np.cos(k * along))
        im = functions.T @ (damped * np.sin(k * along))
        amps.append(re + 1j * im)
        weights += [w / nangle / (2 * h)] * nangle
    return np.hstack(amps), np.array(weights)


def image_energies(orb, n, h):
    amp, w = pair_amplitudes(orb, orb.phi, n, h)
    return -(np.abs(amp)**2) @ w


def local_image(orb, n, h):
    """Expectation value of dW(r,r) = -1/(2(h+u))."""
    return -0.5 * np.sum(orb.weight * orb.phi[:, n]**2 / (h + orb.xyz[:, 2]))


def cohsex(orb, n, h):
    K = image_energies(orb, n, h)
    sex = -K[:orb.nocc].sum()
    coh = 0.5 * local_image(orb, n, h)
    return sex + coh, sex, coh, K


def mode_shift(K, energy, n, nocc, omega):
    """Self-energy at the level for a metal response with one mode omega."""
    de = energy[n] - energy
    occ = -0.5 * K[:nocc] * omega / (omega + de[:nocc])
    emp = 0.5 * K[nocc:] * omega / (omega - de[nocc:])
    return occ.sum() + emp.sum()


# ---------- exact two-level molecule coupled to one metal mode ----------
def exact_mode_shifts(k_diag, k_trans, gap, omega, nb=40):
    g, d = np.sqrt(-k_diag * omega / 2), np.sqrt(-k_trans * omega / 2)
    b = np.diag(np.sqrt(np.arange(1, nb)), 1)
    disp, number = b + b.T, np.diag(np.arange(nb)) * omega
    levels, flip = np.diag([0.0, gap]), np.array([[0, 1], [1, 0]])
    e0 = np.linalg.eigvalsh(number - g * disp)[0]
    one = (np.kron(levels, np.eye(nb)) + np.kron(np.eye(2), number)
           + d * np.kron(flip, disp))
    e1 = np.linalg.eigvalsh(one)[0]
    e2 = gap + np.linalg.eigvalsh(number + g * disp)[0]
    return np.array([e1 - e0, e2 - e1 - gap])


kd, kt, gap_model = -0.2, -0.002, 1.0
pure = exact_mode_shifts(kd, 0.0, gap_model, 3.0)
assert np.allclose(pure, [-kd / 2, kd / 2], atol=1e-9)
static_model = np.array([-kd / 2 + kt / 2, kd / 2 - kt / 2])
static_errors = []
for om in (3.0, 300.0):
    exact = exact_mode_shifts(kd, kt, gap_model, om)
    levels = np.array([0.0, gap_model])
    formula = [mode_shift(np.array([kd, kt]), levels, 0, 1, om),
               mode_shift(np.array([kt, kd]), levels, 1, 1, om)]
    assert np.allclose(exact, formula, atol=1e-5)
    static_errors.append(np.max(np.abs(exact - static_model)))
assert static_errors[0] > 1e-4 and static_errors[1] < 1e-5

# ---------- two metal planes: Fourier solution against the image series ------
plates = quad(lambda k: 1 - np.tanh(k / 2), 0, 60)[0]     # unit separation
assert abs(plates - 2 * np.log(2)) < 1e-7

# ---------- ethylene ----------
small, main = Orbitals("def2-svp"), Orbitals("def2-tzvp")
H, L = main.nocc - 1, main.nocc
mirror = main.xyz * np.array([1, 1, -1])
reflected = main.mol.eval_gto("GTOval_sph", mirror) @ main.coeff[:, [H, L]]
parity = [np.sum(main.weight * main.phi[:, n] * reflected[:, j])
          for j, n in enumerate((H, L))]
assert np.allclose(parity, -1, atol=1e-2)                # pi and pi*

heights_nm = [0.5, 1.0, 2.0]
results = {}
for hnm in heights_nm:
    results[hnm] = [cohsex(main, n, hnm / BOHR) for n in (H, L)]
h = heights_nm[0] / BOHR
point = 1 / (4 * h)
small_shift = [cohsex(small, n, h)[0] for n in (H, L)]
basis_change = [results[0.5][j][0] - small_shift[j] for j in (0, 1)]
assert max(np.abs(basis_change)) < 0.03 * point

# image interactions K against analytic Gaussian integrals with a mirrored molecule
lower = [(a, (p[0], p[1], p[2] - 2 * h)) for a, p in atoms]
pair = make_molecule(atoms + lower, "def2-svp")
nao = small.mol.nao
cH, cL = small.coeff[:, H], small.coeff[:, L]
dms = np.zeros((2, 2 * nao, 2 * nao))
dms[0, nao:, nao:] = np.outer(cH, cH)
dms[1, nao:, nao:] = 0.5 * (np.outer(cH, cL) + np.outer(cL, cH))
J = hf.get_jk(pair, dms, hermi=1, with_k=False)[0][:, :nao, :nao]
analytic = np.array([-cH @ J[0] @ cH, -cH @ J[1] @ cL])
by_waves = image_energies(small, H, h)[[H, L]]
assert abs(by_waves[0] / analytic[0] - 1) < 1e-3
assert abs(by_waves[1] / analytic[1] - 1) < 2e-2

# Coulomb hole: sum over states against the closed local form
big = make_molecule(atoms, "aug-cc-pvtz")
chi = big.eval_gto("GTOval_sph", main.xyz)
overlap = chi.T @ (main.weight[:, None] * chi)
fractions = []
for j, n in enumerate((H, L)):
    K = results[0.5][j][3]
    rest = local_image(main, n, h) - K[n]
    amp, w = pair_amplitudes(main, chi, n, h)
    total = -np.sum((amp.conj() * np.linalg.solve(overlap, amp)).real * w)
    fractions.append(((K.sum() - K[n]) / rest, (total - K[n]) / rest))
    assert fractions[j][0] < fractions[j][1] + 1e-3
    assert 0.9 < fractions[j][1] < 1.01

# finite-size law from analytic moments against the full expression at 2 nm
C = main.coeff
dip = np.array([C.T @ m @ C for m in main.mol.intor("int1e_r")])
second = main.mol.intor("int1e_rr").reshape(3, 3, main.mol.nao, -1)
sq = [np.einsum("pi,pq,qi->i", C, second[a, a], C) for a in range(3)]
s2, u2 = sq[0] + sq[1], sq[2]
D = dip[0]**2 + dip[1]**2 + 2 * dip[2]**2
sumD_H = D[H, :main.nocc].sum() - D[H, H]
sumD_L = D[L, :main.nocc].sum()
coef = [2 * sumD_H - 2 * s2[H], 4 * u2[L] - 2 * sumD_L]   # bohr^2


def size_law(height):
    return [sign / (4 * height) * (1 + c / (4 * height**2))
            for sign, c in zip((1, -1), coef)]


far = 2.0 / BOHR
for j, n in enumerate((H, L)):
    scale = (s2[n] + u2[n]) / (4 * far**2) / (4 * far)
    assert abs(results[2.0][j][0] - size_law(far)[j]) < 0.1 * scale
asym = {}
for hnm in heights_nm:
    up, down = results[hnm][0][0], results[hnm][1][0]
    assert up > 0 > down
    asym[hnm] = 2 * abs(up + down) / (up - down)
assert 3.3 < asym[1.0] / asym[2.0] < 4.7

# ---------- sizes of neglected effects at 0.5 nm ----------
screen_nm, omega_eV, barrier_eV, band_eV = 0.05, 4.0, 4.0, 10.0
ktf = BOHR / screen_nm


def reflection(k):
    q = np.hypot(k, ktf)
    return (q - k) / (q + k) * np.exp(-2 * k * h)


real_metal = 0.5 * quad(reflection, 0, 40 / h)[0]
charges, coords = main.mol.atom_charges(), main.mol.atom_coords()
quadrupole = (np.sum(charges * (3 * coords[:, 2]**2
                                - np.sum(coords**2, axis=1))) / 2
              - np.sum((2 * u2 - s2)[:main.nocc]))
hartree_shift = quadrupole / (2 * h)**3
eo, ev = main.energy[:main.nocc], main.energy[main.nocc:]
alpha = 4 * np.sum(dip[2][:main.nocc, main.nocc:]**2
                   / (ev[None, :] - eo[:, None]))
polarization = 0.5 * alpha / (2 * h)**4
dynamic = []
for j, n in enumerate((H, L)):
    K = results[0.5][j][3]
    static = 0.5 * (K[main.nocc:].sum() - K[:main.nocc].sum())
    dynamic.append(mode_shift(K, main.energy, n, main.nocc,
                              omega_eV / HARTREE) - static)
kappa = np.sqrt(2 * sc.m_e * barrier_eV * sc.e) / sc.hbar * 1e-9
width = band_eV * np.exp(-2 * kappa * heights_nm[0])

# ---------- numbers ----------
print(f"C-C length, C-H length: {CC:.3f}, {CH:.3f} nm; HCH {HCH:.0f} deg")
print(f"PBE HOMO, LUMO of free molecule: {main.energy[H]*HARTREE:.2f}, "
      f"{main.energy[L]*HARTREE:.2f} eV")
for hnm in heights_nm:
    up, down = results[hnm]
    print(f"h = {hnm:.1f} nm: point shift +/- {HARTREE*BOHR/4/hnm:.4f} eV")
    print(f"  HOMO: SEX {up[1]*HARTREE:.4f}, COH {up[2]*HARTREE:.4f}, "
          f"total {up[0]*HARTREE:.4f} eV")
    print(f"  LUMO: SEX {down[1]*HARTREE:.4f}, COH {down[2]*HARTREE:.4f}, "
          f"total {down[0]*HARTREE:.4f} eV")
    law = size_law(hnm / BOHR)
    print(f"  finite-size law HOMO, LUMO: {law[0]*HARTREE:.4f}, "
          f"{law[1]*HARTREE:.4f} eV")
    print(f"  gap closing {(up[0]-down[0])*HARTREE:.4f} eV, "
          f"mismatch/mean {100*asym[hnm]:.2f} %")
print(f"dW0 of ideal plane at 0.5 nm: {-2*point*HARTREE:.4f} eV")
print(f"HOMO: <s^2> {s2[H]:.3f}, <u^2> {u2[H]:.3f}, "
      f"occupied D sum {sumD_H:.3f} bohr^2")
print(f"LUMO: <s^2> {s2[L]:.3f}, <u^2> {u2[L]:.3f}, "
      f"occupied D sum {sumD_L:.3f} bohr^2")
print(f"size coefficients HOMO, LUMO: {coef[0]:.3f}, {coef[1]:.3f} bohr^2")
print(f"SVP to TZVP change at 0.5 nm, HOMO, LUMO: "
      f"{basis_change[0]*HARTREE*1e3:.2f}, {basis_change[1]*HARTREE*1e3:.2f} meV")
print(f"SVP image interaction K_HH: waves {by_waves[0]*HARTREE:.5f}, "
      f"Gaussian {analytic[0]*HARTREE:.5f} eV")
print(f"SVP image interaction K_HL: waves {by_waves[1]*HARTREE*1e3:.3f}, "
      f"Gaussian {analytic[1]*HARTREE*1e3:.3f} meV")
for name, f in zip(("HOMO", "LUMO"), fractions):
    print(f"{name} transition part of COH recovered: TZVP {100*f[0]:.1f} %, "
          f"aug-cc-pVTZ {100*f[1]:.1f} %")
print(f"two planes 1.0 nm apart, centre: +/- "
      f"{plates/2*HARTREE*BOHR/1.0:.4f} eV (point formula)")
print(f"mode model, K diagonal {kd}, transition {kt}, gap {gap_model} (gap units)")
print(f"mode model static error: Omega=3: {static_errors[0]:.2e}, "
      f"Omega=300: {static_errors[1]:.2e} (gap units)")
print("Neglected effects at 0.5 nm (rough inputs):")
print(f"  screening length {screen_nm} nm: point shift becomes "
      f"{real_metal*HARTREE:.4f} eV, change {(real_metal-point)*HARTREE:.4f} eV")
print(f"  molecular quadrupole {quadrupole:.3f} e bohr^2: both levels move "
      f"{hartree_shift*HARTREE*1e3:.2f} meV")
print(f"  normal polarizability {alpha:.1f} bohr^3 (uncoupled): "
      f"{polarization*HARTREE*1e3:.2f} meV per level")
print(f"  metal mode {omega_eV} eV: HOMO {dynamic[0]*HARTREE*1e3:.2f}, "
      f"LUMO {dynamic[1]*HARTREE*1e3:.2f} meV")
print(f"  tunnelling width (generic level, not ethylene), barrier {barrier_eV} eV, prefactor {band_eV} eV: "
      f"{width*1e3:.3f} meV")
print("success")
```

Printed output:

```
C-C length, C-H length: 0.133, 0.109 nm; HCH 117 deg
PBE HOMO, LUMO of free molecule: -6.74, -0.97 eV
h = 0.5 nm: point shift +/- 0.7200 eV
  HOMO: SEX 1.4539, COH -0.7414, total 0.7125 eV
  LUMO: SEX 0.0135, COH -0.7467, total -0.7331 eV
  finite-size law HOMO, LUMO: 0.7142, -0.7309 eV
  gap closing 1.4457 eV, mismatch/mean 2.85 %
h = 1.0 nm: point shift +/- 0.3600 eV
  HOMO: SEX 0.7217, COH -0.3625, total 0.3592 eV
  LUMO: SEX 0.0016, COH -0.3631, total -0.3614 eV
  finite-size law HOMO, LUMO: 0.3593, -0.3614 eV
  gap closing 0.7206 eV, mismatch/mean 0.61 %
h = 2.0 nm: point shift +/- 0.1800 eV
  HOMO: SEX 0.3602, COH -0.1803, total 0.1799 eV
  LUMO: SEX 0.0002, COH -0.1804, total -0.1802 eV
  finite-size law HOMO, LUMO: 0.1799, -0.1802 eV
  gap closing 0.3601 eV, mismatch/mean 0.15 %
dW0 of ideal plane at 0.5 nm: -1.4400 eV
HOMO: <s^2> 2.880, <u^2> 2.444, occupied D sum 1.434 bohr^2
LUMO: <s^2> 5.394, <u^2> 2.979, occupied D sum 3.240 bohr^2
size coefficients HOMO, LUMO: -2.891, 5.436 bohr^2
SVP to TZVP change at 0.5 nm, HOMO, LUMO: -0.72, -5.08 meV
SVP image interaction K_HH: waves -1.44711, Gaussian -1.44711 eV
SVP image interaction K_HL: waves -8.078, Gaussian -8.078 meV
HOMO transition part of COH recovered: TZVP 94.0 %, aug-cc-pVTZ 99.1 %
LUMO transition part of COH recovered: TZVP 85.8 %, aug-cc-pVTZ 97.3 %
two planes 1.0 nm apart, centre: +/- 0.9981 eV (point formula)
mode model, K diagonal -0.2, transition -0.002, gap 1.0 (gap units)
mode model static error: Omega=3: 2.50e-04, Omega=300: 3.32e-06 (gap units)
Neglected effects at 0.5 nm (rough inputs):
  screening length 0.05 nm: point shift becomes 0.6547 eV, change -0.0653 eV
  molecular quadrupole -2.441 e bohr^2: both levels move -9.84 meV
  normal polarizability 26.0 bohr^3 (uncoupled): 2.78 meV per level
  metal mode 4.0 eV: HOMO 7.50, LUMO 6.91 meV
  tunnelling width (generic level, not ethylene), barrier 4.0 eV, prefactor 10.0 eV: 0.355 meV
success
```
